# Donor-acceptor pair luminescence: line energies, lattice shells and decay in time, part 2

In a cold zincblende crystal, electrons on neutral donors recombine with holes on neutral acceptors. The example is ZnSe with nitrogen acceptors: gap $E_g=2.820$ eV, acceptor binding energy $E_a=110$ meV, static dielectric constant $\varepsilon_s=9.0$, lattice constant $a_0=0.567$ nm.

A pair at distance $r$ emits at $h\nu=E_\infty+C/r$, with $E_\infty=E_g-E_d-E_a=2.6831$ eV and $C=e^2/(4\pi\varepsilon_0\varepsilon_s)=160.0$ meV nm. The donor radius is $a_D=2.977$ nm, the donor energy $E_d=C/(2a_D)=26.9$ meV and the acceptor radius $a_A=0.727$ nm. The rate used is $W(r)=w_{\max}e^{-2r/a_D}$, $w_{\max}=1.52\times10^9\ \mathrm{s^{-1}}$.

Earlier results cited below:

- Part (a): the potential of a 1s cloud follows from
$$\left\langle\frac1{r_{eA}}\right\rangle=\frac1r-e^{-2r/a_D}\left(\frac1r+\frac1{a_D}\right).$$
The scalar-mass model gives the hole a scalar mass that reproduces $E_a$; its diagonalization in Gaussian products is listed as "CI".
- Part (b): type I pairs have both impurities on the same sublattice, type II on opposite ones. Shells are numbered by $m$, and some type I shells are empty. Lines near $r=3.9$ nm are about 0.2 meV apart.
- Part (c): the full overlap gives the rate $W_0S^2$, with $W_0=1.27\times10^9\ \mathrm{s^{-1}}$, $\alpha=1/a_D$, $\beta=1/a_A$, $\Delta=\beta^2-\alpha^2$ and
$$S(r)=\frac{8(\alpha\beta)^{5/2}}{\Delta^2}\left[\frac{e^{-\alpha r}}\alpha+\frac{e^{-\beta r}}\beta-\frac{4(e^{-\alpha r}-e^{-\beta r})}{\Delta\,r}\right].$$
At large $r$, with $q=a_A/a_D=0.2443$,
$$W(r)\simeq w_{\max}e^{-2r/a_D}\left[1-\frac{4q^2}{1-q^2}\frac{a_D}r\right]^2.$$
The exponential law omits this square bracket.

Acceptors are placed at random with density $N=10^{17}\ \mathrm{cm^{-3}}=10^{-4}\ \mathrm{nm^{-3}}$; donors are far fewer, $N_D=10^{15}\ \mathrm{cm^{-3}}$. All impurities are neutral at $t=0$, there is no further excitation, and carriers leave their sites only by pair recombination (the Thomas-Hopfield-Augustyniak model for a minority of donors).

Part (d) asks: what fraction $Q(t)$ of the donor electrons survives to time $t$, and why is the decay not exponential?

**Solution.** Consider one electron, with acceptors at distances $r_1,r_2,\dots$. Since $N_D\ll N$, other electrons use up few of these acceptors, and all channels stay open. The survival probability $P$ obeys

$$\frac{dP}{dt}=-\sum_iW(r_i)\,P,\qquad P(t)=\prod_ie^{-W(r_i)t}.$$

Now average over the positions of $NV$ independent acceptors in a volume $V$. Each factor has the same average, so

$$Q(t)=\left[\frac1V\int e^{-Wt}d^3r\right]^{NV}=\left[1-\frac1V\int\left(1-e^{-Wt}\right)d^3r\right]^{NV}.$$

The integral converges because $W$ falls exponentially. As $V\to\infty$ at fixed $N$,

$$\boxed{Q(t)=\exp\left\{-4\pi N\int_0^\infty\left[1-e^{-W(r)t}\right]r^2dr\right\}}$$

The number of photons per unit volume and time is

$$I(t)=-N_D\frac{dQ}{dt}=N_D\,K(t)\,Q(t),\qquad K(t)=4\pi N\int_0^\infty We^{-Wt}r^2dr .$$

An exponential decay would have a constant instantaneous rate $-d\ln I/dt$. Here $d\ln Q/dt=-K$, so

$$-\frac{d\ln I}{dt}=K(t)-\frac1K\frac{dK}{dt}=K(t)+\langle W\rangle_t ,$$

where $\langle W\rangle_t$ is the mean of $W$ with the weight $r^2We^{-Wt}$. Both terms fall with time. The derivative of $K$ is $-4\pi N\int W^2e^{-Wt}r^2dr<0$. Differentiating the mean, whose weight changes at the relative rate $-W$, gives

$$\frac{d\langle W\rangle_t}{dt}=-\langle W^2\rangle_t+\langle W\rangle_t^2<0,$$

which is minus a variance. The decay therefore slows down steadily. The electrons differ in the number and the distances of the acceptors around them, and those with fast channels are lost first.

The continuum average can be tested against the lattice itself. Let each type I site hold an acceptor with probability $p=Na_0^3/4=4.6\times10^{-6}$. The average over site occupation is then the product of $1-p(1-e^{-Wt})$ over all sites. At 0.1, 1, 10 and 100 μs it agrees with the boxed integral to better than 0.1% of $Q$.

### (e) Find $Q(t)$ for $w_{\max}t\gg1$, and the local power with which the intensity falls.

**Solution.** Put $x=2r/a_D$, $\tau=w_{\max}t$ and $L=\ln\tau$. Then $4\pi r^2dr=4\pi(a_D/2)^3x^2dx$, and

$$-\ln Q=\frac{\pi Na_D^3}2J,\qquad J=\int_0^\infty x^2\left[1-\exp(-\tau e^{-x})\right]dx .$$

Integrate by parts with $x^2=d(x^3/3)/dx$. The boundary terms vanish: at $x=0$ because of $x^3$, and at infinity because the bracket tends to $\tau e^{-x}$. The derivative of the bracket is $-\tau e^{-x}\exp(-\tau e^{-x})$, so

$$J=\frac13\int_0^\infty x^3\,\tau e^{-x}\exp(-\tau e^{-x})\,dx .$$

Substitute $u=\tau e^{-x}$, so that $x=L-\ln u$ and $du=-u\,dx$:

$$J=\frac13\int_0^\tau(L-\ln u)^3e^{-u}du .$$

Extending the upper limit to infinity changes the result by less than a term of order $e^{-\tau}$. What remains are the moments $M_k=\int_0^\infty(-\ln u)^ke^{-u}du$. They follow from

$$\sum_k\frac{M_k}{k!}s^k=\int_0^\infty u^{-s}e^{-u}du=\Gamma(1-s)=\exp\left[\gamma s+\frac{\pi^2}{12}s^2+\frac{\zeta(3)}3s^3+\dots\right],$$

where $\gamma=0.5772$ is Euler's constant and the last form is the standard series of $\ln\Gamma$. Expanding the exponential and comparing powers of $s$,

$$M_1=\gamma,\qquad M_2=\gamma^2+\frac{\pi^2}6,\qquad M_3=\gamma^3+\frac{\gamma\pi^2}2+2\zeta(3).$$

With $(L-\ln u)^3=L^3+3L^2(-\ln u)+3L(-\ln u)^2+(-\ln u)^3$ this gives

$$\boxed{-\ln Q\simeq\frac{\pi Na_D^3}6\left[L^3+3\gamma L^2+3\left(\gamma^2+\frac{\pi^2}6\right)L+M_3\right]}$$

The leading term has a plain meaning. By time $t$ the electron has recombined with any acceptor inside the radius at which $Wt=1$, which is $R=a_DL/2$. The expected number of acceptors in that sphere is $\frac{4\pi}3NR^3=\frac{\pi Na_D^3}6L^3$.

For the local power, differentiate with respect to $L$, noting that $dL=dt/t$:

$$-\frac{d\ln Q}{dL}=\frac{\pi Na_D^3}2B,\qquad B=(L+\gamma)^2+\frac{\pi^2}6 .$$

So $I=-N_DdQ/dt=N_DQ\,\frac{\pi Na_D^3}2\,\frac Bt$. Taking the logarithm and differentiating once more,

$$p\equiv-\frac{d\ln I}{d\ln t}=1+\frac{\pi Na_D^3}2B-\frac{2(L+\gamma)}B .$$

The 1 comes from the logarithmic growth of $R$. The second term is the loss of electrons, and the third reflects the growing area of the sphere on which recombination takes place.

*Numbers at 1 μs.* Here $\tau=1516$, $L=7.32$ and $a_D^3=26.4\ \mathrm{nm^3}$, so $\pi Na_D^3/6=1.38\times10^{-3}$. The bracket in the box is $393+93+43+5=534$, so $-\ln Q=0.74$ and $Q=0.48$. With $L+\gamma=7.90$ and $B=64.1$, $p=1+0.27-0.25=1.02$.

The power is 0.80 at 0.1 μs, 1.02 at 1 μs, 1.25 at 10 μs and 1.50 at 100 μs. Over a decade or so the decay may look like $1/t$, but that is a crossing of two slowly varying terms at this density and not a law. At much lower density the second term is negligible and $p$ stays below 1 over the same times.

### (f) Where is the peak of the spectrum at time $t$, and how fast does it move?

**Solution.** Consider distances at which the separate lines have merged or are averaged over. A given electron has an acceptor between $r$ and $r+dr$ with probability $4\pi Nr^2dr$. That channel is still unused with probability $e^{-Wt}$. The other acceptors, being independent, have left the electron in place with probability $Q(t)$. The emission rate per unit $r$ is thus $N_D\,4\pi Nr^2We^{-Wt}Q(t)$, whose integral over $r$ is the $I(t)$ of part (d).

Let $\epsilon=h\nu-E_\infty=C/r$. Then $|dr/d\epsilon|=r^2/C$, and the intensity per unit photon energy is

$$I(\epsilon,t)=\frac{4\pi N_DN}C\,r^4\,W(r)\,e^{-W(r)t}\,Q(t),\qquad r=\frac C\epsilon .$$

At fixed photon energy the light decays as $e^{-Wt}Q(t)$: an exponential with the rate of that pair distance, times a factor common to all energies. Because $Q$ does not depend on $r$, it dims the spectrum without moving the peak.

A maximum in $\epsilon$ is a maximum in $r$. Since $dW/dr=-2W/a_D$,

$$\frac{d\ln I}{dr}=\frac4r-\frac2{a_D}+\frac2{a_D}Wt=\frac2{a_D}\left[Wt-\left(1-\frac{2a_D}r\right)\right].$$

In the last bracket $Wt$ falls with $r$ and $1-2a_D/r$ rises. The derivative therefore changes sign once, from positive to negative, and there is a single peak, at

$$\boxed{W(r_p)\,t=1-\frac{2a_D}{r_p}}$$

At $t=0$ this gives $r_p=2a_D=5.95$ nm. The peak is then at $C/(2a_D)$ above $E_\infty$. For a hydrogenic donor this equals $E_d$, so the band starts at $h\nu=E_g-E_a=2.710$ eV.

To find the speed, take the logarithm of the peak condition: $\ln(w_{\max}t)=\frac{2r_p}{a_D}+\ln\left(1-\frac{2a_D}{r_p}\right)$. Differentiation gives

$$\frac{d\ln t}{dr_p}=\frac2{a_D}+\frac{2a_D/r_p^2}{1-2a_D/r_p}=\frac2{a_D}+\frac{2a_D}{r_p(r_p-2a_D)}>0 .$$

With $d\epsilon_p=-(C/r_p^2)\,dr_p$,

$$\boxed{\frac{d(h\nu_p)}{d\ln t}=-\frac{C/r_p^2}{\dfrac2{a_D}+\dfrac{2a_D}{r_p(r_p-2a_D)}}<0}$$

The peak moves to the red because close pairs emit at high energy and are used up first. For $r_p\gg2a_D$ the speed tends to $-a_D\epsilon_p^2/(2C)$. The shift thus slows down as the peak approaches $E_\infty$, which it never crosses.

| $t$ (s) | $r_p$ (nm) | peak (eV) | $Q$ |
|---|---|---|---|
| 0 | 5.95 | 2.7100 | 1 |
| $10^{-8}$ | 6.94 | 2.7062 | 0.93 |
| $10^{-7}$ | 9.06 | 2.7008 | 0.75 |
| $10^{-6}$ | 11.93 | 2.6965 | 0.48 |
| $10^{-5}$ | 15.08 | 2.6937 | 0.21 |
| $10^{-4}$ | 18.34 | 2.6918 | 0.06 |

At 1 μs, $C/r_p^2=1.124$ meV/nm and the denominator is $0.672+0.083=0.755\ \mathrm{nm^{-1}}$. The speed is $-1.49$ meV per unit of $\ln t$, which is $-3.43$ meV per decade.

A random simulation tests the averages in (d) and (f) together. It had 600 samples of 10 donors and 1000 acceptors at density $N$, each pair recombining at rate $W(r)$ as long as both partners were neutral. The mean of $h\nu-E_\infty$ over the photons emitted between 10 and 100 ns was 22.06 meV, against 22.03 meV from the formula. Between 1 and 10 μs it was 11.76 against 11.77 meV.

### (g) Which neglected effects matter for these numbers, and how does the model compare with real ZnSe?

**Solution.** *Overlap.* The full overlap of part (c) moves the initial peak from 26.9 to 25.2 meV above $E_\infty$, because the omitted bracket suppresses close pairs. At 1 μs it moves the peak the other way, from 13.4 to 13.6 meV: slower recombination acts like an earlier time. $Q$ at 1 μs rises from 0.478 to 0.495.

*Correlation.* The overlap was taken between the clouds of isolated impurities. The electron and the hole attract each other, which makes it more likely to find them at the same place. In the scalar-mass model of part (a) this factor converges slowly in products of separate electron and hole functions. With Gaussians that depend on the electron-hole distance, the rate rises by a factor of about 2.2 at 3.9 nm, 2.3 at 6.0 nm and 2.6 at 11.9 nm, and these values still grow by a few per cent as the basis is enlarged. Since the factor varies little over this range, it acts mainly as a larger $w_{\max}$. A factor of 2.5 would move the 1 μs peak by about 1.2 meV to the red and lower $Q$ there from 0.48 to about 0.36.

*Phonons.* Recombination removes the electron and hole clouds, and the lattice relaxes. For a lattice mode displaced by $x_0$, with relaxation energy $\frac12M\omega^2x_0^2=s\hbar\omega$, the squared overlap of the two ground states is $e^{-M\omega x_0^2/(2\hbar)}=e^{-s}$. If all modes have the longitudinal optical energy $\hbar\omega_{LO}$, the zero-phonon part is $e^{-s}$, with $s\hbar\omega_{LO}$ the total relaxation energy. That energy is the difference between the self-energy of the clouds screened by the electrons alone (constant $\varepsilon_\infty$) and screened fully:

$$s=\frac{e^2}{8\pi\varepsilon_0\hbar\omega_{LO}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)\left[\frac5{8a_D}+\frac5{8a_A}-\frac2r\right].$$

The last term is the attraction of well separated clouds. The others are self-terms: averaging the potential of part (a) over its own cloud gives $1/a-3/(8a)=5/(8a)$. For $\varepsilon_\infty=5.9$ and $\hbar\omega_{LO}=31$ meV the prefactor is 1.36 nm and the bracket at $r=11.93$ nm is $0.90\ \mathrm{nm^{-1}}$, so $s=1.22$ and about 30% of the light would be in the zero-phonon band. The rest lies in replicas lower by multiples of 31 meV. This estimate treats the clouds as rigid, which requires binding energies well above $\hbar\omega_{LO}$. The donor energy of 26.9 meV does not meet this condition. An electron that responds to the lattice motion gives a smaller $s$, and one that depends less on $r$, so the zero-phonon share is larger than 30%. Within the rigid-cloud estimate $s$ is smaller for close pairs, which moves the zero-phonon peak to the blue. With the full overlap included as well, this estimate puts it at 27.3 meV at $t=0$ and at 13.7 meV at 1 μs.

*Depletion of acceptors.* For $N_D/N=0.3$ at the same $N$, a simulation of the same kind gives $Q=0.27$ at 10 μs, where the formula gives 0.21. Used acceptors close channels, so the decay is slower.

*Temperature.* In equilibrium, capture of free electrons by ionized donors balances thermal emission. With two spin states on the donor, this gives the emission rate $\frac12bN_ce^{-E_d/k_BT}$, where $b$ is the capture coefficient and $N_c$ the effective density of conduction states. For an assumed $b=10^{-6}\ \mathrm{cm^3/s}$ it is $1.4\times10^{-4}\ \mathrm{s^{-1}}$ at 10 K but $1.6\times10^7\ \mathrm{s^{-1}}$ at 40 K. The model holds at 10 K. At 40 K an electron would leave its donor after about 0.06 μs on average. It could then be captured by another donor or recombine from the band, so the late decay derived here would not apply.

*Other carriers and charges.* With an assumed attempt rate of $10^{12}\ \mathrm{s^{-1}}$, a hole in a cloud of radius $a_A$ would hop over the mean distance to the nearest acceptor, 11.9 nm, at $6\times10^{-3}\ \mathrm{s^{-1}}$. The light-hole part of a real acceptor state reaches farther and can raise this rate by many powers of ten. But a hole can hop only to an empty acceptor, and at most one acceptor in a hundred is empty here, so hopping hardly changes the set of neutral acceptors around an electron. An ionized pair of length $r$ is a dipole. Two of them at the mean donor spacing $N_D^{-1/3}$ interact with an energy of order $Cr^2N_D=0.02$ meV for $r=11.93$ nm. Many neighbours at random positions give a typical shift several times larger, about 0.1 meV if all donors are ionized, which is still small against $C/r=13.4$ meV. The products $N^{1/3}a_A=0.034$ and $N_D^{1/3}a_D=0.030$ are far below the value of about one quarter at which impurity states merge into a metallic band.

*Real ZnSe.* The parameters are rough but typical, and a calculated band near 2.7 eV is where donor-acceptor emission of this material is found. An error of 10 meV in $E_a$ shifts the whole spectrum by about 10 meV and leaves the shell pattern in place. The valence band is degenerate and warped, so the acceptor cloud is neither spherical nor hydrogenic; this alters $w_{\max}$, and a change of $w_{\max}$ by a factor of 10 displaces the time scale by one decade, or the 1 μs peak by roughly 3 to 4 meV. Doped device layers most clearly break the assumptions of low density and neutral surroundings. With $10^{18}\ \mathrm{cm^{-3}}$ charged impurities, the potential of a neighbour at 10 nm is $160.0/10=16$ meV. The photon energy changes by the difference of this potential between the two sites of the pair. For a pair 3.9 nm long that points at the neighbour, this is $160.0/10-160.0/13.9=4.5$ meV. That is far more than the line spacing of about 0.2 meV, so random neighbours would blur the discrete lines. The shell spectrum therefore calls for lightly doped, cold crystals. The remaining values are in the numerical output.

## Computed results

```
Inputs: Eg 2.820 eV, Ea 110 meV, a0 0.567 nm
eps_s 9.0, eps_inf 5.9, electron mass 0.16 m_e
index 2.7, Kane energy 24.0 eV, LO phonon 31.0 meV
N 1e+17, N_D 1e+15 cm^-3, T 10.0 K
Coulomb constant C = 160.00 meV nm
donor radius 2.977 nm, donor energy 26.88 meV
acceptor radius 0.727 nm, ratio q = 0.2443
distant-pair photon energy 2.68312 eV
missing type I shells up to 130: 14 30 46 56 62 78 94 110 120 126
I  m=92 sites 48 r 3.8456 nm E 2.72473 eV
I  m=93 sites 144 r 3.8664 nm E 2.72451 eV
I  m=94 sites 0: no line
I  m=95 sites 48 r 3.9078 nm E 2.72407 eV
I  m=96 sites 8 r 3.9283 nm E 2.72385 eV
II m=93 sites 60 r 3.8534 nm E 2.72465 eV
II m=94 sites 108 r 3.8742 nm E 2.72442 eV
II m=95 sites 144 r 3.8949 nm E 2.72420 eV
spacing of type I lines 95, 96: 0.214 meV
spacing equals 0.1 meV at r = 5.05 nm
CI r 3.908 nm: excess 40.906, C/r 40.943 meV
CI r 5.953 nm: excess 26.889, C/r 26.875 meV
CI r 8.930 nm: excess 17.915, C/r 17.917 meV
rate at unit overlap W0 = 1.270e+09 1/s
rate prefactor w_max = 1.516e+09 1/s
t = 0: peak r 5.95 nm, E 2.7100 eV
t 1e-08 s: r 6.94 nm, E 2.7062 eV, Q 0.9275, power 0.525
t 1e-07 s: r 9.06 nm, E 2.7008 eV, Q 0.7529, power 0.797
t 1e-06 s: r 11.93 nm, E 2.6965 eV, Q 0.4779, power 1.019
t 1e-05 s: r 15.08 nm, E 2.6937 eV, Q 0.2144, power 1.245
t 1e-04 s: r 18.34 nm, E 2.6918 eV, Q 0.0614, power 1.497
peak shift at 1 us: -3.43 meV per decade
mean excess 1e-08-1e-07 s: sim 22.06, formula 22.03 meV
mean excess 1e-06-1e-05 s: sim 11.76, formula 11.77 meV
Neglected effects:
t 0e+00 s peak excess: model 26.88, full overlap 25.24, with phonons 27.30 meV
t 1e-06 s peak excess: model 13.41, full overlap 13.58, with phonons 13.67 meV
Q(1 us): model 0.4779, full overlap 0.4946
LO phonon number at r 11.93 nm: 1.22
Q(10 us) at N_D/N = 0.3: sim 0.268, formula 0.214
capture coefficient assumed 1e-06 cm^3/s
donor thermal ionization: 1.4e-04 1/s at 10 K, 1.6e+07 1/s at 40 K
hole hop over 11.9 nm: 5.6e-03 1/s (attempt rate 1e+12 1/s)
dipole shift from ionized pairs: 0.023 meV
N^(1/3) a_a = 0.034, N_D^(1/3) a_d = 0.030
```
